**Classical capture on an inverse-sixth-power attraction**

The program tests the capture rate k(T) = (8kT/πμ)^(1/2) (3π/2) Γ(5/3) (2C6/kT)^(1/3), which is proportional to T^(1/6). Here μ is the reduced mass, kT the thermal energy and C6 the coefficient of the attraction −C6/r^6. It asserts that critical impact parameters found from Newtonian trajectories agree with the closed form at three energies, and that numerical thermal averages agree with the rate formula at four temperatures. It also asserts agreement with a sum over discrete angular momenta, and it tests the excess rate and the reactive flux fraction of the best single dividing sphere. For an added attraction −C8/r^8, it asserts that the first-order gain is an upper bound in the cases computed and that its error is of second order for small C8. For C6 = 30 eV Å^6, μ = 10 u and kT = 0.025 eV, the output gives k = 4.46 × 10^14 Å^3/s, or 4.46 × 10^−10 cm^3/s. The single sphere overestimates this rate by 18%. With C8 = 180 eV Å^8, the local temperature exponent rises from 0.167 to 0.196.

## Check in Python

```python
"""Classical capture on V(r) = -C6/r^6.
Result under test:
  k(T) = sqrt(8 kT/(pi mu)) * (3 pi/2) * Gamma(5/3) * (2 C6/kT)^(1/3),
so k is proportional to T^(1/6).
mu: reduced mass; kT: thermal energy; E: collision energy;
b: impact parameter; L: angular momentum, with quantum number ell.
Energies are in eV, lengths in angstrom, times in s.
An added attraction -C8/r^8 tests the limits of the law.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import minimize_scalar
from scipy.special import gamma

C6 = 30.0
C8_MODEL = 180.0
MASS_U = 10.0
KT = 0.025
# Mass in eV s^2 / angstrom^2, so that mu*v^2/2 is in eV.
MU = MASS_U * const.atomic_mass * const.angstrom**2 / const.e
PLANCK = const.h / const.e
HBAR = const.hbar / const.e


def mean_speed(kt):
    return np.sqrt(8 * kt / (np.pi * MU))


def capture_formula(kt):
    return (mean_speed(kt) * 1.5 * np.pi * gamma(5 / 3)
            * (2 * C6 / kt)**(1 / 3))


def numerical_b_squared(energy, c8=0.0):
    """Largest b^2 for which no radius is a turning point."""
    def allowed(log_r):
        r = np.exp(log_r)
        return r**2 * (1 + (C6 / r**6 + c8 / r**8) / energy)
    found = minimize_scalar(allowed, bounds=(np.log(0.3), np.log(1e3)),
                            method="bounded", options={"xatol": 1e-8})
    return found.fun


def numerical_rate(kt, c8=0.0):
    """Average of v*sigma over the Maxwell distribution of speeds."""
    v_unit = np.sqrt(2 * kt / MU)

    def integrand(s):
        weight = 4 / np.sqrt(np.pi) * s**2 * np.exp(-s**2)
        return weight * s * np.pi * numerical_b_squared(kt * s**2, c8)
    value = quad(integrand, 0, 7, epsabs=1e-10, epsrel=1e-9, limit=200)[0]
    return v_unit * value


def is_captured(energy, b):
    """Newtonian trajectory in the plane, with time scaled to unit mass."""
    start = 100.0
    speed = np.sqrt(2 * energy)

    def motion(t, y):
        r2 = y[0]**2 + y[1]**2
        factor = -6 * C6 / r2**4
        return [y[2], y[3], factor * y[0], factor * y[1]]

    def inner(t, y):
        return np.hypot(y[0], y[1]) - 1.0

    def turning(t, y):
        return y[0] * y[2] + y[1] * y[3]
    inner.terminal = True
    inner.direction = -1
    turning.terminal = True
    turning.direction = 1
    initial = [-np.sqrt(start**2 - b**2), b, speed, 0.0]
    path = solve_ivp(motion, (0, 10 * start / speed), initial,
                     method="DOP853", rtol=1e-9, atol=1e-10,
                     events=(inner, turning))
    assert path.status == 1, "trajectory ended without a decision"
    return len(path.t_events[0]) > 0


def trajectory_b(energy):
    low, high = 1.0, 12.0
    assert is_captured(energy, low) and not is_captured(energy, high)
    for _ in range(16):
        middle = 0.5 * (low + high)
        if is_captured(energy, middle):
            low = middle
        else:
            high = middle
    return 0.5 * (low + high)


def numerical_barrier(ell):
    """Position and height of the centrifugal barrier for ell > 0."""
    a = HBAR**2 * ell * (ell + 1) / (2 * MU)

    def negative(log_r):
        r = np.exp(log_r)
        return -(a / r**2 - C6 / r**6)
    found = minimize_scalar(negative, bounds=(np.log(0.5), np.log(100)),
                            method="bounded", options={"xatol": 1e-8})
    return np.exp(found.x), -found.fun


print(f"C6 = {C6:.1f} eV A^6")
print(f"reduced mass = {MASS_U:.1f} u")
print(f"thermal energy kT = {KT:.3f} eV")

# Critical impact parameter: equations of motion against closed form.
for energy in (0.010, 0.025, 0.100):
    b_formula = np.sqrt(1.5) * (2 * C6 / energy)**(1 / 6)
    b_path = trajectory_b(energy)
    assert abs(b_path - b_formula) < 1e-3
    print(f"E = {energy:.3f} eV: b_max formula = {b_formula:.4f} A")
    print(f"E = {energy:.3f} eV: b_max trajectories = {b_path:.4f} A")
r_star = (2 * C6 / KT)**(1 / 6)
sigma = 1.5 * np.pi * r_star**2
assert abs(np.pi * numerical_b_squared(KT) / sigma - 1) < 1e-9
print(f"barrier radius at E = kT: {r_star:.4f} A")
print(f"cross-section at E = kT: {sigma:.3f} A^2")

# Thermal rate and its temperature exponent.
rate = capture_formula(KT)
for kt in (0.010, 0.025, 0.050, 0.100):
    k_num = numerical_rate(kt)
    assert abs(k_num / capture_formula(kt) - 1) < 1e-6
    print(f"kT = {kt:.3f} eV: k by quadrature = {k_num:.5e} A^3/s")
exponent = np.log(numerical_rate(0.1) / numerical_rate(0.01)) / np.log(10)
assert abs(exponent - 1 / 6) < 1e-6
doubling = numerical_rate(2 * KT) / numerical_rate(KT)
print(f"Gamma(5/3) = {gamma(5 / 3):.5f}")
print(f"mean relative speed at kT = {mean_speed(KT):.4e} A/s")
print(f"thermal cross-section k/speed = {rate / mean_speed(KT):.3f} A^2")
print(f"capture rate, formula = {rate:.5e} A^3/s")
print(f"capture rate, converted = {rate * 1e-24:.4e} cm^3/s")
print(f"temperature exponent from quadrature = {exponent:.6f}")
print(f"rate ratio when T doubles = {doubling:.5f}")

# Sum over discrete angular momenta with numerically located barriers.
open_channels = 1.0
for ell in range(1, 201):
    height = numerical_barrier(ell)[1]
    open_channels += (2 * ell + 1) * np.exp(-height / KT)
partition = (2 * np.pi * MU * KT / PLANCK**2)**1.5
rate_sum = KT / PLANCK * open_channels / partition
assert abs(rate_sum / rate - 1) < 5e-4
a50 = HBAR**2 * 50 * 51 / (2 * MU)
r50, height50 = numerical_barrier(50)
assert abs(r50 / (3 * C6 / a50)**0.25 - 1) < 1e-5
assert abs(height50 / (2 / 3 * a50**1.5 / np.sqrt(3 * C6)) - 1) < 1e-8
print(f"barrier radius for ell = 50: {r50:.4f} A")
print(f"barrier height for ell = 50: {height50:.5f} eV")
print(f"thermal number of open channels N = {open_channels:.1f}")
print(f"capture rate from channel sum = {rate_sum:.5e} A^3/s")

# Best single dividing sphere, and the reactive part of its flux.
best = minimize_scalar(
    lambda x: 2 * x + C6 * np.exp(-6 * x) / KT,
    bounds=(np.log(1.0), np.log(30)), method="bounded",
    options={"xatol": 1e-9})
r_sphere = np.exp(best.x)
rate_sphere = np.pi * mean_speed(KT) * np.exp(best.fun)
factor = (3 * np.e)**(1 / 3) / (1.5 * 2**(1 / 3) * gamma(5 / 3))
assert abs(r_sphere / (3 * C6 / KT)**(1 / 6) - 1) < 1e-6
assert abs(rate_sphere / rate - factor) < 1e-8
# Flux-weighted radial energy and two-dimensional transverse energy
# are both exponentially distributed; use midpoints of equal quantiles.
n_quant = 500
quantiles = (np.arange(n_quant) + 0.5) / n_quant
thermal = -KT * np.log(1 - quantiles)
radial, transverse = np.meshgrid(thermal, thermal, indexing="ij")
total = radial + transverse - C6 / r_sphere**6
reactive = total > 0
for r in r_sphere * np.geomspace(0.2, 20, 400):
    reactive &= total > transverse * (r_sphere / r)**2 - C6 / r**6
fraction = reactive.mean()
# The stepped edge of the quantile grid limits this comparison.
assert abs(fraction - 1 / factor) < 3e-3
print(f"best fixed-sphere radius = {r_sphere:.4f} A")
print(f"fixed-sphere rate = {rate_sphere:.5e} A^3/s")
print(f"fixed-sphere rate / capture rate = {factor:.5f}")
print(f"reactive flux fraction, expected = {1 / factor:.4f}")
print(f"reactive flux fraction, counted = {fraction:.4f}")

# Added inverse-eighth-power attraction.
def first_order_gain(kt, c8):
    return mean_speed(kt) * np.pi * c8 / (2 * C6)


base = numerical_rate(KT)
errors = []
for c8 in (6.0, 3.0):
    gain = numerical_rate(KT, c8) - base
    errors.append(first_order_gain(KT, c8) - gain)
error_ratio = errors[0] / errors[1]
assert errors[1] > 0 and 3.8 < error_ratio < 4.1
rate_c8 = numerical_rate(KT, C8_MODEL)
gain_first = first_order_gain(KT, C8_MODEL) / rate
gain_full = rate_c8 / rate - 1
assert 0 < gain_full < gain_first
step = 1.02
exponent_c8 = np.log(numerical_rate(KT * step, C8_MODEL)
                     / numerical_rate(KT / step, C8_MODEL))
exponent_c8 /= 2 * np.log(step)
assert exponent_c8 > 1 / 6 + 0.01
print(f"C8 = {C8_MODEL:.1f} eV A^8")
print(f"first-order error ratio on halving small C8 = {error_ratio:.3f}")
print(f"relative rate gain from C8, first order = {gain_first:.4f}")
print(f"relative rate gain from C8, full = {gain_full:.4f}")
print(f"rate with C8 = {rate_c8:.5e} A^3/s")
print(f"local temperature exponent with C8 = {exponent_c8:.4f}")

print("PASS")
```

Printed output:

```
C6 = 30.0 eV A^6
reduced mass = 10.0 u
thermal energy kT = 0.025 eV
E = 0.010 eV: b_max formula = 5.2208 A
E = 0.010 eV: b_max trajectories = 5.2208 A
E = 0.025 eV: b_max formula = 4.4814 A
E = 0.025 eV: b_max trajectories = 4.4814 A
E = 0.100 eV: b_max formula = 3.5569 A
E = 0.100 eV: b_max trajectories = 3.5569 A
barrier radius at E = kT: 3.6591 A
cross-section at E = kT: 63.093 A^2
kT = 0.010 eV: k by quadrature = 3.83169e+14 A^3/s
kT = 0.025 eV: k by quadrature = 4.46390e+14 A^3/s
kT = 0.050 eV: k by quadrature = 5.01055e+14 A^3/s
kT = 0.100 eV: k by quadrature = 5.62416e+14 A^3/s
Gamma(5/3) = 0.90275
mean relative speed at kT = 7.8374e+12 A/s
thermal cross-section k/speed = 56.957 A^2
capture rate, formula = 4.46390e+14 A^3/s
capture rate, converted = 4.4639e-10 cm^3/s
temperature exponent from quadrature = 0.166667
rate ratio when T doubles = 1.12246
barrier radius for ell = 50: 3.6048 A
barrier height for ell = 50: 0.02734 eV
thermal number of open channels N = 2168.9
capture rate from channel sum = 4.46458e+14 A^3/s
best fixed-sphere radius = 3.9149 A
fixed-sphere rate = 5.26647e+14 A^3/s
fixed-sphere rate / capture rate = 1.17979
reactive flux fraction, expected = 0.8476
reactive flux fraction, counted = 0.8477
C8 = 180.0 eV A^8
first-order error ratio on halving small C8 = 3.951
relative rate gain from C8, first order = 0.1655
relative rate gain from C8, full = 0.1254
rate with C8 = 5.02387e+14 A^3/s
local temperature exponent with C8 = 0.1962
PASS
```
